# Interstitial supersaturation maintained by clusters, from binding free energy and detailed balance: a program that tests the result

```python
# Result under test: clusters of n interstitials hold the free-interstitial
# supersaturation S = C_I/C_I* at exp(g_n/kT), g_n = G_n - G_(n-1) = G_1 - G_b(n).
# G_n: formation free energy of a cluster; G_b: incremental binding free energy.
# Capture rate per cluster = beta*C_I, beta = 4 pi r D for diffusion control.
# A surface sink and the size distribution modify S; both are tested here.
# Lengths are in cm and energies in eV unless a name or label says otherwise.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal, solve_banded

pi = np.pi

# ---- Mass action: enumerate every state of a ring of 14 sites (kT = 1) ----
ring, G_one, bond, S_ring = 14, 9.0, 3.0, 8.0
bits = (np.arange(2**ring)[:, None] >> np.arange(ring)) & 1
pairs = (bits * np.roll(bits, -1, axis=1)).sum(axis=1)
weight = (S_ring * np.exp(-G_one))**bits.sum(axis=1) * np.exp(bond * pairs)


def run_density(n):
    found = (1 - bits) * (1 - np.roll(bits, -(n + 1), axis=1))
    for shift in range(1, n + 1):
        found = found * np.roll(bits, -shift, axis=1)
    return (weight * found.sum(axis=1)).sum() / weight.sum()


for n in (2, 3):
    exact_ratio = run_density(n) / run_density(n - 1)
    mass_action = S_ring * np.exp(-(G_one - bond))
    # tolerance: the dilute law neglects site exclusion of order 0.1 percent
    assert abs(exact_ratio / mass_action - 1) < 5e-3


# ---- Emission: decay eigenvalue of diffusion out of a well (D = kT = 1) ----
def escape_rates(barrier):
    h, r_out, r_bar = 0.01, 20.0, 1.2
    edge = h * np.arange(int(round(r_out / h)) + 1)
    mid = 0.5 * (edge[1:] + edge[:-1])
    U = np.where(mid < 1, -15 + 2 * mid**2, np.where(mid < r_bar, barrier, 0.0))
    volume = 4 * pi / 3 * (edge[1:]**3 - edge[:-1]**3)
    boltz = np.exp(U)
    link = 4 * pi * edge[1:-1]**2 * 2 / (h * (boltz[1:] + boltz[:-1]))
    last = 4 * pi * r_out**2 * 2 / (h * boltz[-1])
    out_sum = np.append(link, last) + np.append(0.0, link)
    diagonal = out_sum * boltz / volume
    off = -link * np.sqrt(boltz[1:] * boltz[:-1] / (volume[1:] * volume[:-1]))
    rate = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]
    resistance = np.exp(barrier) * (1 - 1 / r_bar) + 1 / r_bar - 1 / r_out
    capture_coefficient = 4 * pi / resistance
    bound = quad(lambda r: 4 * pi * r**2 * np.exp(15 - 2 * r**2), 0, 1)[0]
    return rate, capture_coefficient / bound


free_exit, barrier_exit = escape_rates(0.0), escape_rates(2.0)
for numeric, balance in (free_exit, barrier_exit):
    # tolerance: grid error and the small population outside the well
    assert abs(numeric / balance - 1) < 5e-3
assert barrier_exit[0] < 0.7 * free_exit[0]

# ---- Illustrative parameters: clusters in silicon, not fitted to {311} decay ----
T_C = 800.0
N_s = 5e22                    # sites per cm3
H_1, s_1 = 3.2, 4.0           # formation enthalpy (eV), entropy (k)
H_b, s_b = 2.5, 3.5           # incremental binding enthalpy, entropy
D_0, E_m = 50.0, 1.8          # interstitial diffusion (cm2/s, eV)
r_c, depth, width = 3e-7, 1e-5, 4e-6
N_A, n_start = 5e11, 100      # clusters per cm2, interstitials per cluster
dose = N_A * n_start


def state(T):
    kT = k_B * T / q_e
    G1, Gb = H_1 - s_1 * kT, H_b - s_b * kT
    C_eq = N_s * np.exp(-G1 / kT)
    D = D_0 * np.exp(-E_m / kT)
    emission = 4 * pi * r_c * D * N_s * np.exp(-Gb / kT)
    return kT, G1, Gb, C_eq, D, emission, emission / (4 * pi * r_c * D * C_eq)


T_K = T_C + 273.15
kT, G1, Gb, C_eq, D, emission, S_cl = state(T_K)
g = G1 - Gb
assert abs(S_cl / np.exp(g / kT) - 1) < 1e-10
low, high = state(T_K - 1), state(T_K + 1)
slope = np.log(low[6] / high[6]) / (1 / low[0] - 1 / high[0])
assert abs(slope - (H_1 - H_b)) < 1e-6

kappa = 1 / (4 * pi * r_c * depth * N_A)
S_sheet = (S_cl + kappa) / (1 + kappa)
tau = width / (4 * pi * r_c * D * N_A)
free_share = C_eq * width / N_A          # free interstitials per cluster at S=1
leak = D * C_eq / (depth * N_A)          # surface loss per cluster and unit S-1
capture_unit = 4 * pi * r_c * D * C_eq   # capture rate of a cluster at S=1


# ---- Full size distribution: y = [S, populations of sizes 2..N] ----
def anneal(capture, boost, start, loss, times):
    size = len(start)
    cap = capture[:-1]
    count = np.ones(size)
    count[0] = 2.0                       # a dimer link involves two free ones
    idx = np.arange(size)

    def lower(y):
        return np.concatenate(([free_share * y[0]], y[1:-1]))

    def rhs(t, y):
        J = cap * (y[0] * lower(y) - boost * y[1:])
        dS = -(count @ J + loss * (y[0] - 1)) / free_share
        return np.concatenate(([dS], J - np.append(J[1:], 0.0)))

    def jac(t, y):
        dJ = np.zeros((size, size + 1))
        dJ[idx[1:], idx[1:]] = cap[1:] * y[0]
        dJ[idx, idx + 1] = -cap * boost
        dJ[:, 0] = cap * lower(y)
        dJ[0, 0] *= 2
        full = np.vstack((-(count @ dJ) / free_share, dJ))
        full[0, 0] -= loss / free_share
        full[1:-1] -= dJ[1:]
        return full

    tolerance = np.full(size + 1, 1e-10)
    tolerance[0] = 1e-4
    sol = solve_ivp(rhs, (0, times[-1]), np.concatenate(([1.0], start)),
                    method='BDF', jac=jac, t_eval=times, rtol=1e-6,
                    atol=tolerance)
    assert sol.success
    return sol.y


def population_S(capture, boost, pop, loss):
    count = np.ones(len(pop))
    count[0] = 2.0
    emitted = (count * capture[:-1] * boost * pop).sum()
    return (emitted + loss) / ((capture[1:] * pop).sum() + loss)


N_max = 400
sizes = np.arange(2, N_max + 1)
start = (sizes == n_start).astype(float)
capture = np.full(N_max, capture_unit)
boost = np.full(N_max - 1, np.exp(g / kT))
times = np.concatenate(([0.0, tau, 1e-3, 1.0], np.arange(5.0, 3001.0, 5.0)))
run = anneal(capture, boost, start, leak, times)
S_t, pops = run[0], run[1:]
alive = pops.sum(axis=0)
left = (sizes[:, None] * pops).sum(axis=0) / n_start
assert pops[-1].max() < 1e-4             # the largest size is hardly reached
assert abs(S_t[1] / (S_sheet * (1 - np.exp(-(1 + kappa)))) - 1) < 1e-2
table = []
for t in (1.0, 100.0, 300.0, 600.0, 900.0):
    i = int(np.argmin(abs(times - t)))
    k_t = kappa / alive[i]
    simple = (S_cl + k_t) / (1 + k_t)
    general = population_S(capture, boost, pops[:, i], leak)
    assert abs(S_t[i] / general - 1) < 2e-3
    assert abs(S_t[i] / simple - 1) < 2e-2   # dimers are left out of this one
    table.append((t, S_t[i], simple, alive[i], left[i]))
area = np.sum(0.5 * (S_t[1:] + S_t[:-1] - 2) * np.diff(times))
area_law = dose * depth / (D * C_eq)
assert left[-1] < 1e-3
assert abs(area / area_law - 1) < 3e-3
t_end = times[np.argmax(left < 0.01)]

# ---- Ripening in a closed system: g_n falls with size, capture radius grows ----
N_rip = 500
n_rip = np.arange(2, N_rip + 1)
cap_rip = capture_unit * np.arange(1, N_rip + 1)**(1 / 3)
boost_rip = np.exp(4 + 6 * n_rip**(-1 / 3))
first = np.exp(-0.5 * ((n_rip - 20) / 3.0)**2)
first /= first.sum()
rip = anneal(cap_rip, boost_rip, first, 0.0, np.array([0.0, 1.0, 200.0]))
assert abs(rip[-1]).max() < 1e-6         # the end of the chain stays empty
mean_size = (n_rip[:, None] * rip[1:]).sum(axis=0) / rip[1:].sum(axis=0)
for i in (1, 2):
    predicted = population_S(cap_rip, boost_rip, rip[1:, i], 0.0)
    assert abs(rip[0, i] / predicted - 1) < 2e-3
assert rip[0, 2] < 0.9 * rip[0, 1] and mean_size[2] > 1.2 * mean_size[1]

# ---- Layer of finite width: closed form against finite differences ----
screen = np.sqrt(width / (4 * pi * r_c * N_A))
front = depth - width / 2
k_w = screen / (front * np.tanh(width / screen))
S_front = (S_cl + k_w) / (1 + k_w)
S_back = S_cl - (S_cl - S_front) / np.cosh(width / screen)
step = 1e-8
nodes = int(round((front + width) / step))
edge_node = int(round(front / step))
sink = np.zeros(nodes + 1)
sink[edge_node:] = (step / screen)**2
sink[edge_node] *= 0.5
band = np.zeros((3, nodes + 1))
band[0, 1:], band[1], band[2, :-1] = -1.0, 2.0 + sink, -1.0
source = sink * S_cl
band[1, 0], band[0, 1], source[0] = 1.0, 0.0, 1.0
band[2, nodes - 1] = -2.0                # reflecting back face
profile = solve_banded((1, 1), band, source)
assert abs(profile[edge_node] / S_front - 1) < 1e-3
assert abs(profile[-1] / S_back - 1) < 1e-3
flux_ratio = ((S_front - 1) / front) / ((S_sheet - 1) / depth)

# ---- Sizes of neglected effects, from the example's own numbers ----
t_life = area_law / (S_sheet - 1)
carbon, D_B, n_i, doping = 1e16, 4e-17, 2e18, 1e18
trap_share = np.sqrt(2 * D * C_eq * S_sheet * carbon * t_life) / dose
bulk_share = 2 * C_eq * S_sheet * np.sqrt(D * t_life / pi) / dose
pressure, volume_nm3 = 1e8, 0.02
stress_eV = pressure * volume_nm3 * 1e-27 / q_e
x = doping / (2 * n_i)
hole_ratio = x + np.sqrt(x * x + 1)

print(f"Temperature {T_C:.0f} C = {T_K:.2f} K, kT = {kT:.5f} eV")
print(f"Site density {N_s:.1e} cm^-3")
print(f"Interstitial: enthalpy {H_1} eV, entropy {s_1} k, G_1 = {G1:.4f} eV")
print(f"Binding: enthalpy {H_b} eV, entropy {s_b} k, G_b = {Gb:.4f} eV")
print(f"Incremental formation free energy g = {g:.4f} eV")
print(f"D prefactor {D_0} cm2/s, migration {E_m} eV, D_I = {D:.3e} cm2/s")
print(f"Equilibrium concentration C_I* = {C_eq:.3e} cm^-3")
print(f"Capture radius {r_c*1e7:.1f} nm, sheet depth {depth*1e7:.0f} nm, "
      f"layer width {width*1e7:.0f} nm")
print(f"Clusters {N_A:.1e} cm^-2, size {n_start}, dose {dose:.1e} cm^-2")
print(f"Emission rate per cluster {emission:.3f} 1/s")
print(f"Cluster supersaturation S_cl = {S_cl:.1f}")
print(f"Free concentration at S_cl = {S_cl*C_eq:.3e} cm^-3")
print(f"Surface ratio kappa = {kappa:.4f}, S with surface = {S_sheet:.1f}")
print(f"Mean capture time in the layer w/(4 pi r D N_A) = {tau*1e6:.2f} microseconds")
for T_other in (700.0, 900.0):
    print(f"S_cl at {T_other:.0f} C = {state(T_other + 273.15)[6]:.1f}")
print("Time (s), S integrated, S formula, clusters left, dose left (fractions)")
for row in table:
    print("%6.0f %9.1f %9.1f %8.4f %8.4f" % row)
print(f"Less than 1 percent of dose left at {t_end:.0f} s (5 s grid)")
print(f"Lifetime estimate at constant S = {t_life:.0f} s")
print(f"Integral of S-1: integrated {area:.4e} s, law {area_law:.4e} s")
print(f"Boron D (rough) {D_B:.1e} cm2/s, length sqrt(2 D integral) = "
      f"{np.sqrt(2*D_B*area_law)*1e7:.1f} nm")
print(f"Boron length without enhancement, same lifetime = "
      f"{np.sqrt(2*D_B*t_life)*1e7:.2f} nm")
print(f"Ripening test: S {rip[0,1]:.1f} -> {rip[0,2]:.1f}, mean size "
      f"{mean_size[1]:.1f} -> {mean_size[2]:.1f} (1 s -> 200 s)")
print(f"Escape test, numeric/detailed balance: no barrier "
      f"{free_exit[0]/free_exit[1]:.5f}, barrier {barrier_exit[0]/barrier_exit[1]:.5f}")
print(f"Escape slowed by a 2 kT barrier to {barrier_exit[0]/free_exit[0]:.3f}")
print(f"Effect of 0.1 eV in g: factor {np.exp(0.1/kT):.2f} in S")
print(f"Layer: screening length {screen*1e7:.1f} nm, front depth "
      f"{front*1e7:.0f} nm, kappa_w = {k_w:.4f}")
print(f"Layer: S front {S_front:.1f}, S back {S_back:.1f}, "
      f"surface flux / sheet flux = {flux_ratio:.3f}")
print(f"Overlap of capture fields r/lambda = {r_c/screen:.3f}")
print(f"Carbon {carbon:.0e} cm^-3 traps a dose fraction {trap_share:.3f}")
print(f"Loss into trap-free bulk, dose fraction {bulk_share:.2e}")
print(f"Stress {pressure/1e6:.0f} MPa x {volume_nm3} nm3 = {stress_eV:.4f} eV, "
      f"factor {np.exp(stress_eV/kT):.3f} in S")
print(f"Acceptors {doping:.0e}, n_i (rough) {n_i:.0e} cm^-3: p/n_i = {hole_ratio:.3f}")
print(f"Capture-radius factor sqrt((n-1)/n) at n = {n_start}: "
      f"{np.sqrt((n_start-1)/n_start):.4f}")
print("OK")
```

It prints:

```
Temperature 800 C = 1073.15 K, kT = 0.09248 eV
Site density 5.0e+22 cm^-3
Interstitial: enthalpy 3.2 eV, entropy 4.0 k, G_1 = 2.8301 eV
Binding: enthalpy 2.5 eV, entropy 3.5 k, G_b = 2.1763 eV
Incremental formation free energy g = 0.6538 eV
D prefactor 50.0 cm2/s, migration 1.8 eV, D_I = 1.761e-07 cm2/s
Equilibrium concentration C_I* = 2.560e+09 cm^-3
Capture radius 3.0 nm, sheet depth 100 nm, layer width 40 nm
Clusters 5.0e+11 cm^-2, size 100, dose 5.0e+13 cm^-2
Emission rate per cluster 1.997 1/s
Cluster supersaturation S_cl = 1175.5
Free concentration at S_cl = 3.009e+12 cm^-3
Surface ratio kappa = 0.0531, S with surface = 1116.3
Mean capture time in the layer w/(4 pi r D N_A) = 12.05 microseconds
S_cl at 700 C = 2558.8
S_cl at 900 C = 616.6
Time (s), S integrated, S formula, clusters left, dose left (fractions)
     1    1116.3    1116.3   1.0000   0.9990
   100    1116.3    1116.4   1.0002   0.8995
   300    1114.6    1114.3   0.9650   0.6985
   600    1091.2    1090.2   0.6776   0.3998
   900     981.2     978.4   0.2631   0.1153
Less than 1 percent of dose left at 1045 s (5 s grid)
Lifetime estimate at constant S = 995 s
Integral of S-1: integrated 1.1094e+06 s, law 1.1094e+06 s
Boron D (rough) 4.0e-17 cm2/s, length sqrt(2 D integral) = 94.2 nm
Boron length without enhancement, same lifetime = 2.82 nm
Ripening test: S 500.6 -> 202.6, mean size 20.0 -> 116.5 (1 s -> 200 s)
Escape test, numeric/detailed balance: no barrier 0.99991, barrier 0.99991
Escape slowed by a 2 kT barrier to 0.472
Effect of 0.1 eV in g: factor 2.95 in S
Layer: screening length 14.6 nm, front depth 80 nm, kappa_w = 0.1836
Layer: S front 993.3, S back 1152.2, surface flux / sheet flux = 1.112
Overlap of capture fields r/lambda = 0.206
Carbon 1e+16 cm^-3 traps a dose fraction 0.063
Loss into trap-free bulk, dose fraction 8.53e-04
Stress 100 MPa x 0.02 nm3 = 0.0125 eV, factor 1.145 in S
Acceptors 1e+18, n_i (rough) 2e+18 cm^-3: p/n_i = 1.281
Capture-radius factor sqrt((n-1)/n) at n = 100: 0.9950
OK
```
